# Onset of Linewidth Loss from a Faceted Mask Corner

## Problem

A long mask line of height \(h\) and width \(W\) stands on a film that is being etched by vertical ions. Its sidewalls are vertical and do not erode. Its horizontal top recedes at speed \(v_0\). At each sharp upper corner sputtering starts a planar facet. The facet normal makes a fixed angle \(\theta\) with the vertical, \(0<\theta<90^\circ\), and the facet recedes along this normal at constant speed \(v_f\). "Linewidth" means the width of the mask at its base.

1. Find when the facet reaches the mask base, and the condition under which a facet grows at all.
2. Find the linewidth loss after that moment, and how long the result holds.
3. Express the onset time through the ion flux and the mask volume removed per ion.
4. Evaluate the results for \(h=600\) nm, \(W=1000\) nm, \(\theta=60^\circ\), an ion current density of 0.50 mA/cm², a removed volume of 0.010 nm³ per ion at normal incidence and 1.8 times as much on the facet. The etch lasts 22 min. What mask height would avoid any loss?
5. Examine a narrow line, a sloping sidewall, a rounded corner and a yield that varies smoothly with angle.

## Solution

### 1. Motion of the facet

Take the right-hand sidewall as \(x=0\), the mask at \(x<0\) and the base as \(y=0\). The outward unit normal of the facet is \((\sin\theta,\cos\theta)\). At \(t=0\) the facet plane passes through the corner \((0,h)\), so it satisfies \(x\sin\theta+y\cos\theta=h\cos\theta\). Moving a plane inward by \(v_ft\) along its unit normal lowers the right-hand side by \(v_ft\):

\[
x\sin\theta+y\cos\theta=h\cos\theta-v_ft .
\]

The lower edge of the facet lies on the sidewall. Setting \(x=0\) and dividing by \(\cos\theta\) gives its height,

\[
y_{\rm low}=h-\frac{v_f}{\cos\theta}\,t .
\]

The edge descends faster than the facet moves along its normal, because a vertical line crosses the gap between two parallel positions of the plane obliquely. The edge reaches the base when \(y_{\rm low}=0\):

\[
\boxed{t_b=\frac{h\cos\theta}{v_f}}
\]

The upper edge lies on the flat top, \(y=h-v_0t\). Inserting this height into the plane equation gives

\[
x\sin\theta=h\cos\theta-v_ft-(h-v_0t)\cos\theta=-(v_f-v_0\cos\theta)\,t ,
\]

so the upper edge has retreated from the sidewall by

\[
d_{\rm up}=\frac{v_f-v_0\cos\theta}{\sin\theta}\,t .
\]

A facet therefore grows only if \(v_f>v_0\cos\theta\). Otherwise the facet plane never cuts below the flat top inside the mask, and the base stays intact until the top itself arrives at \(t=h/v_0\). The same condition ensures \(t_b<h/v_0\).

### 2. Loss after the onset

For \(t>t_b\) the facet cuts the base. Set \(y=0\) in the plane equation and replace \(h\cos\theta\) by \(v_ft_b\):

\[
x\sin\theta=v_ft_b-v_ft .
\]

Each base edge has thus moved inward by

\[
\Delta=\frac{v_f}{\sin\theta}\,(t-t_b),
\]

and the line, which has two edges, has lost \(2\Delta\). This assumes that the facet keeps its inclination and speed where it meets the exposed film. The result holds until the flat top reaches the base at \(h/v_0\), or until \(2\Delta=W\), whichever comes first.

The upper part of the line narrows from the start. A view from above would show this before the base has changed.

### 3. Connection with the ion flux

Let \(J\) be the number of vertical ions per horizontal area and time, and \(\Omega(\theta)\) the mask volume removed per ion at incidence angle \(\theta\). For vertical ions this angle equals the facet inclination. A facet of area \(A\) presents the horizontal area \(A\cos\theta\) to the ions. The volume removed per unit time and facet area is the normal speed:

\[
v_f=J\,\Omega(\theta)\cos\theta,\qquad v_0=J\,\Omega(0).
\]

In \(t_b\) the cosine cancels:

\[
t_b=\frac{h\cos\theta}{J\,\Omega(\theta)\cos\theta}=\frac{h}{J\,\Omega(\theta)} .
\]

The growth condition becomes \(\Omega(\theta)>\Omega(0)\): an ion must remove more from the facet than from the flat top. With \(r=\Omega(\theta)/\Omega(0)\), the onset time is \(t_b=h/(rv_0)\). The fraction of the mask height still present under the flat top at that moment is

\[
\frac{h-v_0t_b}{h}=1-\frac1r .
\]

A thick remaining top is therefore no proof that the linewidth is intact.

### 4. Numbers

Dividing 0.50 mA/cm² by the elementary charge and converting the units gives \(J=1872.5\) ions per nm² per minute. Then

\[
v_0=1872.5\times0.010=18.72\ \text{nm/min},
\]
\[
v_f=1.8\times18.72\times\cos60^\circ=16.85\ \text{nm/min}.
\]

The facet moves more slowly along its normal than the top does, yet it grows, because the threshold is \(v_0\cos\theta=9.36\) nm/min. Its lower edge descends at \(16.85/0.5=33.70\) nm/min, so

\[
t_b=\frac{600}{33.70}=17.8\ \text{min}\approx1070\ \text{s}.
\]

At this time 267 nm of mask remain under the flat top, and the upper facet edge has retreated by 154 nm. The flat top would need 32.0 min to reach the base.

The base edge then retreats at \(16.85/\sin60^\circ=19.46\) nm/min. At the end of the etch

\[
\Delta=19.46\times(22-17.80)\approx82\ \text{nm},\qquad 2\Delta\approx163\ \text{nm},
\]

which leaves a base width of about 837 nm. The end of the etch lies before 32.0 min and the line is far from consumed, so the formula applies.

To avoid loss, the onset must not come before the end of the etch time \(t_e\). This requires

\[
h\ge J\,\Omega(\theta)\,t_e=33.70\times22\approx741\ \text{nm}.
\]

The flat top loses \(18.72\times22\approx412\) nm in the same time. A mask sized from the flat-top rate alone would be too thin by the factor \(r=1.8\).

### 5. Changes of geometry and yield

**Narrow line.** The two facets meet at the top when \(d_{\rm up}=W/2\), at

\[
t_m=\frac{W\sin\theta}{2(v_f-v_0\cos\theta)} .
\]

For \(W=200\) nm this is 11.6 min, before \(t_b\). If both facets keep their inclination and speed, their planes continue as before and form a ridge. The lower edges are unaffected, so \(t_b\) does not depend on \(W\). The flat top has then vanished, and the loss formula holds until \(2\Delta=W\).

**Sloping sidewall.** Let the wall lean outward by \(\alpha\) from the vertical towards its foot, still without eroding. The foot is at \((h\tan\alpha,0)\). The plane reaches it when \(h\tan\alpha\sin\theta=h\cos\theta-v_ft\), hence

\[
t=\frac{h\cos\theta}{v_f}\left(1-\tan\alpha\tan\theta\right)=t_b\left(1-\tan\alpha\tan\theta\right).
\]

For \(\alpha=3^\circ\) the onset moves from 17.8 to 16.2 min, 9% earlier. Formally the time vanishes at \(\alpha=90^\circ-\theta\), where the wall is parallel to the facet. Vertical ions strike a leaning wall, however, so it can be treated as inert only for small \(\alpha\). With the smooth yield law given below it recedes laterally at \(J\,\Omega(90^\circ-\alpha)\tan\alpha\), which is 0.0003 nm/min at 5°, 0.49 nm/min at 10° and 3.9 nm/min at 15°.

**Rounded corner.** Replace the corner by an arc of radius \(\rho\) centred at \((-\rho,h-\rho)\). The facet plane starts tangent to the arc, at distance \(\rho\) from its centre along the normal:

\[
x\sin\theta+y\cos\theta=-\rho\sin\theta+(h-\rho)\cos\theta+\rho
\]
\[
=h\cos\theta-\rho(\sin\theta+\cos\theta-1).
\]

The plane has a head start of \(\rho(\sin\theta+\cos\theta-1)\), and the onset comes earlier by this distance divided by \(v_f\). For \(\rho=30\) nm it falls at 17.2 min.

**Smooth yield.** A sharp corner can be treated as the limit of a rounded one, which contains every downhill slope \(s=\tan(\text{inclination})\). A plane of slope \(s\) descends vertically at \(R(s)=J\,\Omega(\arctan s)\). For a convex corner the remaining mask is the region below all these planes:

\[
y(x,t)=\min_{s\ge0}\,[\,h-sx-R(s)t\,].
\]

At the wall, \(x=0\), the lowest plane is the one with the largest \(R\). The inclination of maximum \(\Omega\) therefore reaches the base first, and \(t_b=h/(J\,\Omega_{\max})\) survives. Away from the wall the minimum requires \(-x=tR'(s)\). At a smooth maximum \(R'=0\), so points with \(x<0\) have slopes below the optimum and the facet is curved. A planar facet requires a sufficiently sharp peak in the yield.

To size the difference, take

\[
\frac{\Omega(\theta)}{\Omega(0)}=(\cos\theta)^{-p}\exp\!\left[-q\left(\frac1{\cos\theta}-1\right)\right].
\]

Its maximum lies at \(1/\cos\theta=p/q\). A maximum of 1.8 at 60° requires \(q=p/2\) and \(p(\ln2-\tfrac12)=\ln1.8\). The plane of slope \(s\) meets the flat top at \(-x=[R(s)-v_0]t/s\). The largest such distance marks the upper end of the curved facet, where the inclination is 50.1°. Similarly, the edge loss is the largest value of \([R(s)t-h]/s\). Numerical maximization at 22 min gives 87 nm per edge, against 82 nm for the planar facet.

### The model beside a real etch

The parameters are rough values for a photoresist line in reactive-ion etching with volatile film products. As long as all removal is driven by ions, a higher flux at unchanged yields shortens all times in proportion, so the loss at a given ion dose is the same; a radical etch rate that does not scale with the ion flux breaks this rule. The onset time is inversely proportional to the facet yield, which is the input to measure first. Where chemistry assisted by ions dominates resist removal, \(r\) may be smaller; at \(r\le1\) no facet grows at the angle \(\theta\), and none grows at all if \(\Omega\) stays at or below \(\Omega(0)\) at every angle.

Real sidewalls are neither perfectly vertical nor inert. For a 3° slope the required mask height rises from 741 to about 816 nm for the planar facet, and to about 818 nm with the smooth yield law. If radicals etch the wall at an assumed 0.30 nm/min, loss starts at once and amounts to 5.3 nm per edge by 17.8 min. If the facet speed is unchanged, facet retreat overtakes this loss at about 18.1 min; if the radicals etch the facet at the same rate, it does so already at about 17.8 min.

Ions also arrive with a spread of directions. Averaging the smooth yield law numerically over a Gaussian spread of 4° rms in the plane of the cross-section, with the facet held at 60°, delays the onset to 18.2 min. The same spread removes about 0.2 nm from the wall by then.

Material sputtered from a neighbouring line works against the loss. Suppose that its facet, across a gap of 1000 nm, emits with a cosine distribution and that every particle sticks at the density of the mask. The foot of the wall then gains thickness at the rate \(\tfrac12v_f(\sin\varphi_2-\sin\varphi_1)\), where \(\varphi_1\) and \(\varphi_2\) are the elevations of the lower and upper ends of that facet. Numerical integration up to \(t_b\) gives 14 nm. Incomplete sticking and removal of the deposit by ions would lower this figure. The direction of specular reflection lies 30° below the horizontal here and, after the first minute or so, passes below the base of the opposite mask wall. An emission lobe \(\cos^n\) centred on it, cut off at the facet surface and normalized, still raises the deposit at the foot to between 24 and 37 nm for \(n\) between 1 and 100, with the largest values near \(n=10\)–20. A very narrow lobe lowers it, to 11 nm at \(n=1000\). With cosine emission and full sticking, material also lands on the facet itself. If the facet is taken to stay planar, this delays its arrival at the original position of the wall foot by about 1 min; the foot thickened by the deposit is reached only about 0.2 min late. With cosine emission the 3° wall slope, at 1.6 min, is therefore the largest of the shifts in arrival time estimated here, but broad specular lobes with \(n=1\)–3 raise the delay to 1.3–1.6 min, a shift of similar size and opposite sign.

Numbers in the example were calculated in double precision.
